# Why the total Fröhlich scattering rate is not the momentum relaxation rate: a numerical check

```python
"""Polar-optical (Froehlich) scattering: total rate versus momentum-loss rate.

Result under test: for an electron of energy E in a parabolic band,
total rate / momentum-loss rate -> ln(4 x), x = E / omega, when x >> 1.
The logarithm comes from small-angle events.
Symbols (atomic units inside): omega phonon energy, mass band mass,
occupation phonon number, inv_eps = 1/eps_inf - 1/eps_0,
k0 = sqrt(2 mass omega), tau transport time.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import gamma

HARTREE = sc.value("Hartree energy in eV")
BOHR = sc.value("Bohr radius") * 1e10
PER_PS = HARTREE * sc.e / sc.hbar * 1e-12

# Rough typical parameters of the central valley of GaAs
mass, eps_inf, eps_0 = 0.067, 10.9, 12.9
omega_ev, temperature, energy_ev = 0.036, 300.0, 0.24
bend_ev = 0.6              # nonparabolicity, 1/eV
density_cm = 1e17          # carriers and impurities, for sizing only
valley_gap_ev, valley_phonon_ev = 0.29, 0.03
deformation_ev, stiffness_pa = 7.0, 1.4e11

omega = omega_ev / HARTREE
energy = energy_ev / HARTREE
thermal = sc.k * temperature / sc.e / HARTREE
occupation = 1 / np.expm1(omega / thermal)
inv_eps = 1 / eps_inf - 1 / eps_0
k0 = np.sqrt(2 * mass * omega)
x_ex = energy / omega
NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)


def wave_number(e, bend=0.0):
    return np.sqrt(2 * mass * e * (1 + bend * e))


def golden_rule(e, shift, strength, theta_min=0.0, bend=0.0):
    """Integrate over final states; narrow Gaussian conserves energy.

    strength(q squared) is the squared matrix element times volume.
    Returns total rate and momentum-loss rate for angles > theta_min.
    """
    width = 0.002 * omega
    final = e + shift
    k = wave_number(e, bend)
    ends = wave_number(final + np.array([-8.0, 8.0]) * width, bend)
    k_new = np.linspace(ends[0], ends[1], 121)[:, None]
    g = k_new**2 / (2 * mass)
    e_new = 2 * g / (1 + np.sqrt(1 + 4 * bend * g))
    line = np.exp(-0.5 * ((e_new - final) / width)**2)
    line /= width * np.sqrt(2 * np.pi)
    # logarithmic variable resolves the forward peak in 1 - cos(theta)
    low = np.log(max(1 - np.cos(theta_min), 1e-14))
    half = (np.log(2) - low) / 2
    one_minus_cos = np.exp(low + half * (NODES + 1))
    cosine = 1 - one_minus_cos
    q2 = (k_new - k)**2 + 2 * k * k_new * one_minus_cos
    upper = np.sqrt((1 + bend * e) * (1 + bend * e_new))
    lower = bend * np.sqrt(e * e_new)
    norm = np.sqrt((1 + 2 * bend * e) * (1 + 2 * bend * e_new))
    overlap = ((upper + lower * cosine) / norm)**2
    flow = 2 * np.pi * strength(q2) * overlap * line
    flow = flow * k_new**2 * 2 * np.pi / (2 * np.pi)**3
    flow = flow * WEIGHTS * half * one_minus_cos
    flow = flow * (k_new[1, 0] - k_new[0, 0])
    return np.array([flow.sum(),
                     (flow * (1 - k_new * cosine / k)).sum()])


def polar(q2):
    return 2 * np.pi * omega * inv_eps / q2


def both_branches(e, strength, **options):
    rates = occupation * golden_rule(e, omega, strength, **options)
    if e > omega:
        rates = rates + (occupation + 1) * golden_rule(
            e, -omega, strength, **options)
    return rates


def closed_rates(x):
    """Derived formulas: absorption, emission totals; then momentum."""
    x = np.asarray(x, dtype=float)
    x_em = np.maximum(x, 1.0)
    scale = omega * mass * inv_eps / (k0 * np.sqrt(x))
    log_a = 2 * np.arcsinh(np.sqrt(x))
    log_e = 2 * np.arccosh(np.sqrt(x_em))
    mom_a = np.sqrt(1 + 1 / x) - log_a / (2 * x)
    mom_e = np.sqrt(1 - 1 / x_em) + log_e / (2 * x)
    n = occupation
    return (scale * n * log_a, scale * (n + 1) * log_e,
            scale * n * mom_a, scale * (n + 1) * mom_e)


def closed_ratio(x):
    a, e, ma, me = closed_rates(x)
    return (a + e) / (ma + me)


# Closed rates against the integral over final states, branch by branch
worst = 0.0
for x in (0.001, 0.5, 1.2, x_ex, 100.0, 1000.0):
    a, e, ma, me = closed_rates(x)
    direct = occupation * golden_rule(x * omega, omega, polar)
    worst = max(worst, np.max(np.abs(direct / np.array([a, ma]) - 1)))
    if x > 1:
        direct = (occupation + 1) * golden_rule(x * omega, -omega, polar)
        worst = max(worst, np.max(np.abs(direct / np.array([e, me]) - 1)))
# finite Gaussian width leaves an error of second order in the width
assert worst < 1e-4

# Low-energy limit and high-energy asymptote of the ratio
total, momentum = both_branches(0.001 * omega, polar)
assert abs(total / momentum - 3) < 0.01
for x in (100.0, 1000.0):
    total, momentum = both_branches(x * omega, polar)
    ln4x = np.log(4 * x)
    series = ln4x - (ln4x * (ln4x - 1) + 1) / (2 * x * (2 * occupation + 1))
    assert abs(total / momentum - series) < 0.5 / x

# Median angles of emission and absorption
for x in (x_ex, 100.0):
    for shift, sine in ((-omega, x**-0.5), (omega, (x + 1)**-0.5)):
        whole = golden_rule(x * omega, shift, polar)
        wide = golden_rule(x * omega, shift, polar,
                           theta_min=np.arcsin(sine))
        assert abs(wide[0] / whole[0] - 0.5) < 1e-4

# Controls: isotropic matrix element; removal of small-angle events
iso = both_branches(energy, lambda q2: np.ones_like(q2))
iso_ratio = iso[0] / iso[1]
assert abs(iso_ratio - 1) < 1e-6
cut = np.radians(30)
cut_limit = np.log(2 / (1 - np.cos(cut))) / (1 + np.cos(cut))
cut_ratio = {}
for x in (10.0, 100.0, 1000.0):
    kept = both_branches(x * omega, polar, theta_min=cut)
    cut_ratio[x] = kept[0] / kept[1]
assert abs(cut_ratio[1000.0] - cut_limit) < 5e-3
whole = both_branches(1000 * omega, polar)
cut_loss = 1 - kept[1] / whole[1]
assert abs(cut_loss - (1 - np.cos(cut)) / 2) < 0.01


def ladder(offset, rungs):
    """Transport times at x = offset, offset + 1, ... (0 < offset < 1)."""
    x = offset + np.arange(rungs)
    a, e, ma, me = closed_rates(x)
    matrix = np.diag(a + e)
    matrix -= np.diag((a - ma)[:-1], 1) + np.diag((e - me)[1:], -1)
    matrix[-1, -1] -= (a - ma)[-1]   # flat closure far above use
    return x, np.linalg.solve(matrix, np.ones(rungs)), a + e, ma + me


def follow_collisions(x_start, walkers, steps, rng):
    """Time integral of velocity memory over random collision sequences."""
    x = np.full(walkers, x_start)
    memory = np.ones(walkers)
    tau = np.zeros(walkers)
    for _ in range(steps):
        a, e, _, _ = closed_rates(x)
        tau += memory / (a + e)
        absorb = rng.random(walkers) * (a + e) < a
        x_new = np.where(absorb, x + 1, x - 1)
        k, k_new = np.sqrt(x), np.sqrt(x_new)
        q_min, q_max = np.abs(k - k_new), k + k_new
        q = q_min * (q_max / q_min)**rng.random(walkers)
        cosine = (x + x_new - q**2) / (2 * k * k_new)
        memory *= cosine * k_new / k
        x = x_new
    return tau.mean(), tau.std() / np.sqrt(walkers)


rng = np.random.default_rng(12345)
monte = {}
for x in (x_ex, 0.8):
    rung = int(np.floor(x))
    expected = ladder(x - rung, 80)[1][rung]
    mean, error = follow_collisions(x, 60000, 60, rng)
    assert error / mean < 0.01
    assert abs(mean - expected) < 4.5 * error
    monte[x] = (expected, mean, error)
tau_ex = monte[x_ex][0]
xs, taus, outs, moms = ladder(0.5, 400)
high_product = taus[200] * moms[200]
assert abs(high_product - 1) < 0.02

a, e, ma, me = closed_rates(x_ex)
total_ex, mom_ex = a + e, ma + me
assert abs(1 / mom_ex - tau_ex) < abs(1 / total_ex - tau_ex)

# Thermal averages for the polar-phonon mobility
nodes, weights = np.polynomial.legendre.leggauss(48)
sums, norm = np.zeros(3), 0.0
for node, weight in zip((nodes + 1) / 2, weights / 2):
    xs_m, tau_m, out_m, mom_m = ladder(node**2, 60)
    boltz = xs_m**1.5 * np.exp(-xs_m * omega / thermal)
    boltz *= 2 * node * weight
    norm += boltz.sum()
    sums += [(boltz / out_m).sum(), (boltz / mom_m).sum(),
             (boltz * tau_m).sum()]
assert abs(norm / (gamma(2.5) * (thermal / omega)**2.5) - 1) < 1e-6
mobility = sums / norm * 1e-12 / PER_PS * sc.e / (mass * sc.m_e) * 1e4
assert mobility[0] < mobility[2]

# Rough sizes of neglected effects. Static screening lowers the ratio, but
# carriers responding at the phonon frequency can raise it instead, so the
# static value does not settle even the sign of the change.
density = density_cm * (BOHR * 1e-8)**3
bend = bend_ev * HARTREE
curved = both_branches(energy, polar, bend=bend)
qs2 = 4 * np.pi * density / (eps_inf * thermal)
screened = both_branches(
    energy, lambda q2: polar(q2) * (q2 / (q2 + qs2))**2)
plasma = np.sqrt(4 * np.pi * density / (eps_inf * mass))
qi2 = 4 * np.pi * density / (eps_0 * thermal)
impurity = golden_rule(energy, 0.0, lambda q2: density * (
    4 * np.pi / (eps_0 * (q2 + qi2)))**2)[1]
pressure_unit = HARTREE * sc.e / (BOHR * 1e-10)**3
acoustic_strength = ((deformation_ev / HARTREE)**2 * thermal
                     / (stiffness_pa / pressure_unit))


def acoustic(q2):
    return acoustic_strength * np.ones_like(q2)


acoustic_ex = golden_rule(energy, 0.0, acoustic)[1]
e_mean = 1.5 * thermal
_, _, ma_t, me_t = closed_rates(e_mean / omega)
acoustic_thermal = golden_rule(e_mean, 0.0, acoustic)[1] / (ma_t + me_t)
band_states = 2 * (mass * thermal / (2 * np.pi))**1.5
filled_bottom = density / band_states
filled_final = filled_bottom * np.exp(-(energy - omega) / thermal)

# Angular shares in the example
whole = both_branches(energy, polar)
kept = both_branches(energy, polar, theta_min=cut)
share = 1 - kept / whole
theta_med = np.arcsin(x_ex**-0.5)
em_all = golden_rule(energy, -omega, polar)
em_wide = golden_rule(energy, -omega, polar, theta_min=theta_med)
k_ex, k_em = wave_number(energy), wave_number(energy - omega)
grid = np.linspace(1.001, 4, 6000)
ratios = closed_ratio(grid)
lowest = np.argmin(ratios)

print(f"mass {mass} m_e; eps_inf {eps_inf}; eps_0 {eps_0}")
print(f"phonon {omega_ev} eV; E {energy_ev} eV; T {temperature:.0f} K")
print(f"kT {thermal*HARTREE:.5f} eV; phonon number N {occupation:.4f}")
print(f"x = E/omega {x_ex:.3f}; ln(4x) {np.log(4*x_ex):.3f}")
print(f"k {k_ex/BOHR:.5f}; k0 {k0/BOHR:.5f} 1/angstrom")
print(f"emission q_min {(k_ex-k_em)/BOHR:.5f} 1/angstrom")
print(f"emission q_max {(k_ex+k_em)/BOHR:.5f} 1/angstrom")
print(f"hbar*rate: absorption {a*HARTREE:.6f} eV")
print(f"hbar*rate: emission {e*HARTREE:.6f} eV")
print(f"hbar*momentum rate: absorption {ma*HARTREE:.6f} eV")
print(f"hbar*momentum rate: emission {me*HARTREE:.6f} eV")
print(f"total {total_ex*HARTREE:.6f} eV = {total_ex*PER_PS:.3f} 1/ps")
print(f"momentum {mom_ex*HARTREE:.6f} eV = {mom_ex*PER_PS:.3f} 1/ps")
print(f"ratio total/momentum at E: {total_ex/mom_ex:.3f}")
print(f"largest relative error of closed rates {worst:.1e}")
for x in (0.001, 0.5, 0.999, 2, 5, 10, 100, 1000, 10000):
    print(f"x {x:g}: ratio {closed_ratio(x):.3f}; ln(4x) {np.log(4*x):.3f}")
print(f"minimum ratio above threshold {ratios[lowest]:.3f}"
      f" at x {grid[lowest]:.2f}")
print(f"median emission angle {np.degrees(theta_med):.1f} degrees")
print(f"momentum share below it {1-em_wide[1]/em_all[1]:.3f}")
print(f"below 30 degrees: events {share[0]:.3f}, momentum {share[1]:.3f}")
print(f"isotropic control ratio {iso_ratio:.6f}")
for x, value in cut_ratio.items():
    print(f"x {x:g}: ratio without angles < 30 degrees {value:.3f}")
print(f"its limit {cut_limit:.3f}")
print(f"momentum loss removed by cut, x 1000: {cut_loss:.3f}")
print(f"times at E: 1/total {1/total_ex/PER_PS:.4f} ps")
print(f"times at E: 1/momentum {1/mom_ex/PER_PS:.4f} ps")
print(f"times at E: ladder {tau_ex/PER_PS:.4f} ps")
print(f"random collisions {monte[x_ex][1]/PER_PS:.4f}"
      f" +- {monte[x_ex][2]/PER_PS:.4f} ps")
print(f"ladder time * momentum rate at E {tau_ex*mom_ex:.3f}")
print(f"same product at x {xs[200]:.1f}: {high_product:.4f}")
print(f"mobility, total rate {mobility[0]:.0f} cm2/Vs")
print(f"mobility, momentum rate {mobility[1]:.0f} cm2/Vs")
print(f"mobility, ladder {mobility[2]:.0f} cm2/Vs")
print(f"nonparabolicity {bend_ev} 1/eV: ratio {curved[0]/curved[1]:.3f}")
print(f"static screening only, {density_cm:.0e} cm^-3: ratio"
      f" {screened[0]/screened[1]:.3f}")
print(f"screening wave number {np.sqrt(qs2)/BOHR:.5f} 1/angstrom")
print(f"plasma energy {plasma*HARTREE:.4f} eV")
print(f"hbar*impurity momentum rate {impurity*HARTREE:.6f} eV")
print(f"hbar*acoustic momentum rate {acoustic_ex*HARTREE:.6f} eV")
print(f"acoustic/polar momentum rate at 1.5 kT {acoustic_thermal:.3f}")
print(f"occupation: band bottom {filled_bottom:.3f},"
      f" after emission {filled_final:.1e}")
print(f"polar-only broadening hbar*total/phonon energy {total_ex/omega:.3f}")
print(f"margin to intervalley absorption"
      f" {valley_gap_ev-valley_phonon_ev-energy_ev:.3f} eV")
print("all good")
```

It prints:

```
mass 0.067 m_e; eps_inf 10.9; eps_0 12.9
phonon 0.036 eV; E 0.24 eV; T 300 K
kT 0.02585 eV; phonon number N 0.3306
x = E/omega 6.667; ln(4x) 3.283
k 0.06497; k0 0.02516 1/angstrom
emission q_min 0.00507 1/angstrom
emission q_max 0.12486 1/angstrom
hbar*rate: absorption 0.001107 eV
hbar*rate: emission 0.004254 eV
hbar*momentum rate: absorption 0.000271 eV
hbar*momentum rate: emission 0.001543 eV
total 0.005361 eV = 8.144 1/ps
momentum 0.001814 eV = 2.756 1/ps
ratio total/momentum at E: 2.955
largest relative error of closed rates 1.6e-05
x 0.001: ratio 3.000; ln(4x) -5.521
x 0.5: ratio 3.173; ln(4x) 0.693
x 0.999: ratio 3.308; ln(4x) 1.385
x 2: ratio 1.781; ln(4x) 2.079
x 5: ratio 2.651; ln(4x) 2.996
x 10: ratio 3.395; ln(4x) 3.689
x 100: ratio 5.900; ln(4x) 5.991
x 1000: ratio 8.276; ln(4x) 8.294
x 10000: ratio 10.594; ln(4x) 10.597
minimum ratio above threshold 1.469 at x 1.18
median emission angle 22.8 degrees
momentum share below it 0.134
below 30 degrees: events 0.585, momentum 0.133
isotropic control ratio 1.000000
x 10: ratio without angles < 30 degrees 1.427
x 100: ratio without angles < 30 degrees 1.447
x 1000: ratio without angles < 30 degrees 1.448
its limit 1.449
momentum loss removed by cut, x 1000: 0.069
times at E: 1/total 0.1228 ps
times at E: 1/momentum 0.3628 ps
times at E: ladder 0.3364 ps
random collisions 0.3367 +- 0.0009 ps
ladder time * momentum rate at E 0.927
same product at x 200.5: 0.9914
mobility, total rate 5467 cm2/Vs
mobility, momentum rate 14062 cm2/Vs
mobility, ladder 9702 cm2/Vs
nonparabolicity 0.6 1/eV: ratio 3.265
static screening only, 1e+17 cm^-3: ratio 2.209
screening wave number 0.00801 1/angstrom
plasma energy 0.0137 eV
hbar*impurity momentum rate 0.000119 eV
hbar*acoustic momentum rate 0.000264 eV
acoustic/polar momentum rate at 1.5 kT 0.049
occupation: band bottom 0.230, after emission 8.6e-05
polar-only broadening hbar*total/phonon energy 0.149
margin to intervalley absorption 0.020 eV
all good
```
